# Sampled quantum-well resonances of majority Delta1 electrons in Cr/Fe/MgO: test program

```python
"""
Result under test: majority Delta1 levels of N Fe layers between Cr and MgO obey
    (N+1)*theta + delta_Cr + delta_MgO = n*pi,
and whole-layer sampling turns the period pi/theta into 1/|theta/pi - m| layers,
m being the nearest integer.
theta: wave number times Fe layer spacing; delta: end phases; n: integer.
Model: an s orbital per layer, coupled in Fe and Cr to a local d orbital.
Energies are in eV from the Fermi level. Parameters are rough, round values.
The full layer matrix is the independent reference for the derived formulas.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

SPACING = 0.143          # Fe layer spacing, nm
MGO_SPACING = 0.21       # MgO layer spacing, nm
MGO_THICKNESS = 2.0      # nm
S_BOTTOM = -8.0          # bottom of uncoupled s band
T = 2.5                  # s hopping in Fe and Cr
V = 1.5                  # s-d coupling
D_FE = -1.5              # majority Fe d level
D_CR = 0.5               # Cr d level
EXCHANGE = 2.2           # Fe exchange splitting
BARRIER = 3.5            # MgO conduction edge
T_MGO = 2.0              # MgO hopping
T_INTERFACE = 2.0        # Fe-MgO hopping
ETA = 0.05               # half width of broadened levels
S_SITE = S_BOTTOM + 2*T


def fe_theta(energy, d_level=D_FE, parallel_energy=0.0):
    w = energy - V**2/(energy - d_level)
    return np.arccos((S_SITE + parallel_energy - w)/(2*T))


def cr_ratio(energy, d_level=D_CR):
    x = 2*T*(energy - d_level)/((S_SITE - energy)*(energy - d_level) + V**2)
    return x/(1 + np.sqrt(1 - x*x))


def mgo_ratio(energy, barrier=BARRIER):
    x = 2*T_MGO/(barrier + 2*T_MGO - energy)
    return x/(1 + np.sqrt(1 - x*x))


def end_phases(energy, d_cr=D_CR, barrier=BARRIER):
    theta = fe_theta(energy)
    r_cr = cr_ratio(energy, d_cr)
    r_mgo = T_INTERFACE**2*mgo_ratio(energy, barrier)/(T*T_MGO)
    return sum(np.arctan2(r*np.sin(theta), 1 - r*np.cos(theta))
               for r in (r_cr, r_mgo))


def total_phase(energy, layers):
    return (layers + 1)*fe_theta(energy) + end_phases(energy)


def formula_levels(layers, low, high):
    first = int(np.ceil(total_phase(low, layers)/np.pi))
    last = int(np.floor(total_phase(high, layers)/np.pi))
    return {n: brentq(lambda e: total_phase(e, layers) - n*np.pi,
                      low, high, xtol=1e-13) for n in range(first, last + 1)}


def stack_matrix(layers, n_cr=40, n_mgo=20):
    n_metal = n_cr + layers
    n_s = n_metal + n_mgo
    h = np.zeros((n_s + n_metal, n_s + n_metal))
    for j in range(n_s):
        h[j, j] = S_SITE if j < n_metal else BARRIER + 2*T_MGO
        if j + 1 < n_s:
            hop = T if j + 1 < n_metal else T_MGO
            if j + 1 == n_metal:
                hop = T_INTERFACE
            h[j, j + 1] = h[j + 1, j] = -hop
    for j in range(n_metal):
        h[n_s + j, n_s + j] = D_CR if j < n_cr else D_FE
        h[j, n_s + j] = h[n_s + j, j] = V
    return h


def matrix_signal(layers):
    h = stack_matrix(layers)
    source = np.zeros(len(h), dtype=complex)
    site = 40 + layers - 1
    source[site] = 1
    green = np.linalg.solve(1j*ETA*np.eye(len(h)) - h, source)[site]
    return -green.imag/np.pi


def formula_signal(layers):
    energy = 1j*ETA
    theta = fe_theta(energy)
    r_cr = cr_ratio(energy)
    r_mgo = T_INTERFACE**2*mgo_ratio(energy)/(T*T_MGO)

    def wave(j):
        return np.sin(j*theta) - r_cr*np.sin((j - 1)*theta)
    green = wave(layers)/(T*(r_mgo*wave(layers) - wave(layers + 1)))
    return -green.imag/np.pi


def folded_frequency(frequency):
    return abs(frequency - round(frequency))


def spectral_peak(numbers, values):
    frequencies = np.linspace(0.05, 0.5, 4501)
    weighted = (values - values.mean())*np.hanning(len(values))
    amplitude = abs(np.exp(-2j*np.pi*np.outer(frequencies, numbers)) @ weighted)
    return frequencies[np.argmax(amplitude)]


# Bulk bands from direct 2 by 2 diagonalization
def bulk_bands(theta, d_level):
    s = S_SITE - 2*T*np.cos(theta)
    return np.linalg.eigvalsh(np.array([[s, V], [V, d_level]]))


theta_grid = np.linspace(0, np.pi, 801)
fe_bands = np.array([bulk_bands(q, D_FE) for q in theta_grid])
cr_bands = np.array([bulk_bands(q, D_CR) for q in theta_grid])
minority = np.array([bulk_bands(q, D_FE + EXCHANGE) for q in theta_grid])
cr_gap = cr_bands[:, 0].max(), cr_bands[:, 1].min()
minority_gap = minority[:, 0].max(), minority[:, 1].min()
theta_f = float(fe_theta(0.0))
assert abs(bulk_bands(theta_f, D_FE)[1]) < 1e-10
assert cr_gap[0] < 0 < cr_gap[1]
assert minority_gap[0] < 0 < minority_gap[1]

# Levels and state counting against the complete layer matrix
levels, offsets, largest_error = {}, set(), 0.0
low, high = -0.3, 0.6
for layers in range(3, 25):
    assert np.all(np.diff(total_phase(np.linspace(low, high, 300), layers)) > 0)
    predicted = formula_levels(layers, low, high)
    spectrum = np.linalg.eigvalsh(stack_matrix(layers))
    indices = np.where((spectrum > low) & (spectrum < high))[0]
    assert len(indices) == len(predicted)
    for index, (n, energy) in zip(indices, predicted.items()):
        largest_error = max(largest_error, abs(spectrum[index] - energy))
        offsets.add(int(index) - layers - n)
        levels[layers, n] = spectrum[index]
assert largest_error < 1e-8
assert len(offsets) == 1

# True branches fall with thickness, apparent branches rise
true_steps = [levels[N + 1, n] - e for (N, n), e in levels.items()
              if (N + 1, n) in levels]
apparent_steps = [levels[N + 1, n + 1] - e for (N, n), e in levels.items()
                  if (N + 1, n + 1) in levels]
assert len(true_steps) > 5 and max(true_steps) < 0
assert len(apparent_steps) > 5 and min(apparent_steps) > 0

# Broadened signal and its spectrum, sampled at whole layers only
numbers = np.arange(5, 45)
signal = np.array([matrix_signal(int(N)) for N in numbers])
closed_signal = np.array([formula_signal(int(N)) for N in numbers])
assert np.max(abs(signal - closed_signal)) < 1e-8
fraction = theta_f/np.pi
frequency_1 = folded_frequency(fraction)
frequency_2 = folded_frequency(2*fraction)
frequency_3 = folded_frequency(3*fraction)
peak = spectral_peak(numbers, signal)
# finite record and neighbouring harmonics shift a spectral maximum slightly
assert abs(peak - frequency_1) < 0.008
rough_signal = 0.25*signal[:-2] + 0.5*signal[1:-1] + 0.25*signal[2:]
rough_peak = spectral_peak(numbers[1:-1], rough_signal)
# second and third harmonics overlap here, hence the wider tolerance
assert abs(rough_peak - frequency_2) < 0.015

# Sizes of neglected effects for ten Fe layers
N_TEST = 10
kt = const.k*300/const.e
step = 1e-5
phase_slope = (total_phase(step, N_TEST) - total_phase(-step, N_TEST))/(2*step)
energies = np.linspace(-0.4, 0.4, 8001)
weight = 1/(4*kt*np.cosh(energies/(2*kt))**2)
wave = np.exp(2j*total_phase(energies, N_TEST))
thermal = abs(np.sum(weight*wave)/np.sum(weight))
argument = 2*np.pi*kt*phase_slope
assert abs(thermal - argument/np.sinh(argument)) < 0.02

kinetic = const.hbar**2/(2*const.m_e*const.e)*1e18
kappa = -np.log(mgo_ratio(0.0))/MGO_SPACING
k_squared = np.linspace(0, 60, 12001)
weight = np.exp(-2*MGO_THICKNESS*(np.sqrt(kappa**2 + k_squared) - kappa))
shifted = fe_theta(0.0, parallel_energy=kinetic*k_squared)
average = np.sum(weight*np.exp(2j*N_TEST*(shifted - theta_f)))/np.sum(weight)
s = 2*N_TEST*kinetic*kappa/MGO_THICKNESS/(2*T*np.sin(theta_f))
# the estimate keeps only the leading Gaussian form of the barrier filter
assert abs(abs(average) - 1/np.sqrt(1 + s*s)) < 0.03

velocity_slope = (2*step)/(fe_theta(step) - fe_theta(-step))
velocity = velocity_slope*const.e*SPACING*1e-9/const.hbar
end_f = end_phases(0.0)
resonances = [(n, (n*np.pi - end_f)/theta_f - 1) for n in range(1, 20)]
resonances = [(n, x) for n, x in resonances if 5 <= x <= 16]
half_energy = brentq(lambda e: fe_theta(e) - np.pi/2, -1.1, 0)
cr_shifts = [-(end_phases(0.0, d_cr=D_CR + x) - end_f)/theta_f
             for x in (-0.2, 0.2)]
bias_shift = -(end_phases(0.0, barrier=BARRIER - 0.25) - end_f)/theta_f
long_spectrum = np.linalg.eigvalsh(stack_matrix(N_TEST))
short_spectrum = np.linalg.eigvalsh(stack_matrix(N_TEST, 10, 5))
long_level = long_spectrum[np.argmin(abs(long_spectrum))]
short_level = short_spectrum[np.argmin(abs(short_spectrum))]
convergence = abs(short_level - long_level)
assert convergence < 1e-3

print(f"Fe, MgO layer spacing: {SPACING:.3f}, {MGO_SPACING:.2f} nm")
print(f"s bottom, hopping t, coupling V: {S_BOTTOM}, {T}, {V} eV")
print(f"d levels Fe majority, Cr: {D_FE}, {D_CR} eV")
print(f"Fe exchange splitting: {EXCHANGE} eV")
print(f"MgO edge, hopping, interface: {BARRIER}, {T_MGO}, {T_INTERFACE} eV")
print(f"level half width: {ETA} eV; MgO thickness: {MGO_THICKNESS} nm")
print(f"Fe majority upper band: {fe_bands[:,1].min():.3f} to "
      f"{fe_bands[:,1].max():.3f} eV")
print(f"Cr Delta1 gap: {cr_gap[0]:.3f} to {cr_gap[1]:.3f} eV")
print(f"Fe minority gap: {minority_gap[0]:.3f} to {minority_gap[1]:.3f} eV")
print(f"theta at Fermi level: {theta_f:.4f} rad = {fraction:.4f} pi")
print(f"k at Fermi level: {theta_f/SPACING:.3f} 1/nm")
print(f"group velocity: {velocity:.3e} m/s")
print(f"amplitude ratios Cr, MgO: {cr_ratio(0.0):.4f}, {mgo_ratio(0.0):.4f}")
print(f"sum of end phases: {end_f:.4f} rad")
print(f"true period: {1/fraction:.3f} ML = {SPACING/fraction:.4f} nm")
print(f"apparent period: {1/frequency_1:.3f} ML = "
      f"{SPACING/frequency_1:.4f} nm")
print(f"folded harmonics 2, 3: {1/frequency_2:.3f}, {1/frequency_3:.3f} ML")
print(f"period from sampled signal: {1/peak:.3f} ML")
print(f"theta = pi/2 at energy: {half_energy:.3f} eV")
for n, thickness in resonances:
    print(f"resonance n={n}: {thickness:.3f} ML")
for layers in range(8, 18):
    candidates = formula_levels(layers, -0.42, 0.75)
    n, energy = min(candidates.items(), key=lambda item: abs(item[1]))
    assert abs(energy) < 0.42
    print(f"N={layers}: n={n}, level {energy:+.3f} eV, "
          f"signal {matrix_signal(layers):.4f} 1/eV")
for energy in (-0.3, 0.3, 0.6):
    f = fe_theta(energy)/np.pi
    print(f"E={energy:+.1f} eV: true {1/f:.3f}, apparent "
          f"{1/folded_frequency(f):.3f} ML")
print(f"largest level error, formula-matrix: {largest_error:.1e} eV")
print(f"level shift, 10 Cr+5 MgO vs 40+20 layers: {convergence:.1e} eV")
print(f"300 K fundamental factor, N=10: {thermal:.3f}")
print(f"in-plane factor from N*theta alone, N=10: {abs(average):.3f}")
print(f"in-plane resonance shift from N*theta alone, N=10: "
      f"{-np.angle(average)/(2*theta_f):+.3f} ML")
print(f"roughness factors, harmonics 1, 2: {np.cos(theta_f)**2:.3f}, "
      f"{np.cos(2*theta_f)**2:.3f}")
print(f"dominant period with roughness: {1/rough_peak:.3f} ML")
for change in (-0.2, 0.2):
    f = fe_theta(0.0, d_level=D_FE + change)/np.pi
    print(f"Fe d level {change:+.1f} eV: apparent period "
          f"{1/folded_frequency(f):.3f} ML")
print(f"Cr d level -0.2, +0.2 eV: resonance shift "
      f"{cr_shifts[0]:+.3f}, {cr_shifts[1]:+.3f} ML")
print(f"MgO edge lowered 0.25 eV: resonance shift {bias_shift:+.4f} ML")
print(f"oxide field at 0.5 V: {0.5/MGO_THICKNESS*10:.2f} MV/cm")
print("every check passed")
```

It prints:

```
Fe, MgO layer spacing: 0.143, 0.21 nm
s bottom, hopping t, coupling V: -8.0, 2.5, 1.5 eV
d levels Fe majority, Cr: -1.5, 0.5 eV
Fe exchange splitting: 2.2 eV
MgO edge, hopping, interface: 3.5, 2.0, 2.0 eV
level half width: 0.05 eV; MgO thickness: 2.0 nm
Fe majority upper band: -1.171 to 2.555 eV
Cr Delta1 gap: -0.427 to 0.757 eV
Fe minority gap: -0.285 to 0.951 eV
theta at Fermi level: 1.8755 rad = 0.5970 pi
k at Fermi level: 13.115 1/nm
group velocity: 5.181e+05 m/s
amplitude ratios Cr, MgO: -0.3820, 0.2889
sum of end phases: -0.1871 rad
true period: 1.675 ML = 0.2395 nm
apparent period: 2.481 ML = 0.3548 nm
folded harmonics 2, 3: 5.155, 4.784 ML
period from sampled signal: 2.481 ML
theta = pi/2 at energy: -0.573 eV
resonance n=4: 5.800 ML
resonance n=5: 7.475 ML
resonance n=6: 9.150 ML
resonance n=7: 10.825 ML
resonance n=8: 12.500 ML
resonance n=9: 14.175 ML
resonance n=10: 15.851 ML
N=8: n=5, level -0.208 eV, signal 0.0306 1/eV
N=9: n=6, level +0.059 eV, signal 0.1844 1/eV
N=10: n=6, level -0.276 eV, signal 0.0245 1/eV
N=11: n=7, level -0.057 eV, signal 0.1629 1/eV
N=12: n=8, level +0.158 eV, signal 0.0418 1/eV
N=13: n=8, level -0.138 eV, signal 0.0461 1/eV
N=14: n=9, level +0.048 eV, signal 0.1644 1/eV
N=15: n=9, level -0.198 eV, signal 0.0343 1/eV
N=16: n=10, level -0.036 eV, signal 0.1836 1/eV
N=17: n=11, level +0.123 eV, signal 0.0512 1/eV
E=-0.3 eV: true 1.809, apparent 2.236 ML
E=+0.3 eV: true 1.576, apparent 2.736 ML
E=+0.6 eV: true 1.495, apparent 3.019 ML
largest level error, formula-matrix: 4.2e-15 eV
level shift, 10 Cr+5 MgO vs 40+20 layers: 2.5e-06 eV
300 K fundamental factor, N=10: 0.886
in-plane factor from N*theta alone, N=10: 0.888
in-plane resonance shift from N*theta alone, N=10: +0.124 ML
roughness factors, harmonics 1, 2: 0.090, 0.672
dominant period with roughness: 5.184 ML
Fe d level -0.2 eV: apparent period 2.556 ML
Fe d level +0.2 eV: apparent period 2.391 ML
Cr d level -0.2, +0.2 eV: resonance shift -0.072, +0.067 ML
MgO edge lowered 0.25 eV: resonance shift -0.0040 ML
oxide field at 0.5 V: 2.50 MV/cm
every check passed
```
